Student: A particle of height h is trapped between a mask and an electrostatic chuck. The mask is supposed to lift off over a radius a = (64Dh/p)^(1/4), with a force πpa²/2 on the particle. I don't believe the half. The pressure on the lifted disc adds up to πpa², and I see nothing under that disc but the particle.

Lecturer: We will find the other half. First the model. The chuck is flat, rigid and frictionless, and its contact with the mask can push but cannot pull. The electrostatic attraction is a uniform downward pressure p, the same over the gap as over the contact, and there is no other load. The particle is rigid and point-like, and it lifts the mid-plane of the mask by h at r = 0. The mask is an isotropic, linear elastic thin plate in Kirchhoff's sense, flat when unloaded. With thickness t, Young's modulus E and Poisson's ratio ν, its bending stiffness is

D = Et³/[12(1 − ν²)].

The deflection w(r) is counted upward, so it is also the gap, and w ≥ 0. We take w to be axisymmetric, with a continuous and bounded slope, and the plate to extend beyond the lifted region. A prime means d/dr, so that ∇²w = (rw′)′/r. The upward force of the particle on the plate is F.

Student: Then start with forces, since my objection is about forces.

Lecturer: That is the first route. Suppose the lifted region is a disc of radius a. The plate equation says that D∇⁴w equals the upward load per unit area. Integrate it over a smaller disc of radius r, which contains the point force and the pressure on an area πr². The divergence theorem gives

2πrD (∇²w)′ = F − πpr², for 0 < r < a.   (1)

Student: That leaves three integration constants, and you know neither F nor a. You need five conditions. I count four: a bounded slope at the centre, w(0) = h, w(a) = 0 and w′(a) = 0. It looks like a clamped plate of any radius you please.

Lecturer: A clamp can apply a couple along its edge. Such a couple is the limit of a push and a pull side by side, and this contact cannot pull. The radial bending moment, which is proportional to w″ + νw′/r, is therefore continuous at r = a. Outside, the plate is flat and the moment is zero. Since w′(a) = 0, the fifth condition is w″(a) = 0, or equally ∇²w = 0 at r = a.

Integrate (1) with that condition:

∇²w = [F/(2πD)] ln(r/a) + p(a² − r²)/(4D).

Multiply by r and integrate from the centre, where rw′ vanishes because the slope is bounded. After dividing by r,

w′ = [Fr/(8πD)] [2 ln(r/a) − 1] + pr(2a² − r²)/(16D).

At the edge this is w′(a) = a(πpa²/2 − F)/(8πD). It has to vanish, so

F = πpa²/2.   (2)

Student: So the half comes out before the height has been used at all.

Lecturer: Yes, and the height then fixes the radius. Put (2) into the slope:

w′ = [pr/(16D)] [a² − r² + 2a² ln(r/a)].   (3)

Integrating with w(a) = 0 gives

w = [p/(64D)] [a⁴ − r⁴ + 4a²r² ln(r/a)].   (4)

At the centre w(0) = pa⁴/(64D). Setting that equal to h,

a = (64Dh/p)^(1/4), F = πpa²/2 = 4π√(Dph).   (5)

Student: You still owe me half of the load. You also haven't shown that (4) stays above the chuck.

Lecturer: Put y = r²/a². The bracket in (3) is a²(1 − y + ln y), which is negative for y < 1 because ln y < y − 1 there. So w falls steadily from h to zero and does not cross the chuck.

For the load, look at (1) just inside the edge. Its right side is −πpa²/2. Just outside, the flat plate carries no shear force. The jump is supplied by the chuck as a line force on the circle r = a, of total size πpa²/2, or pa/4 per unit length. It points upward, so the contact can provide it. The particle carries one half of the load on the disc and the rim carries the other. Beyond the rim the chuck pushes back with the pressure p.

Student: Everything hung on that argument about the couple. I want a derivation that uses neither the moment condition nor the plate equation.

Lecturer: Then the second route is to minimise the potential energy. For a Kirchhoff plate under a fixed pressure it is

U = (D/2) ∫ [(∇²w)² − 2(1 − ν)w″w′/r] dA + p ∫ w dA,

with dA = 2πr dr. The term containing ν is proportional to ∫ w″w′ dr, which is half the change in w′² between the centre and the flat region. The slope is zero in the flat region. It is zero at the centre too, since a conical tip would have infinite bending energy. That term drops out.

Now let a be a trial radius beyond which the plate lies flat, and for the moment allow w to have either sign inside it. Use x = r²/a², write a subscript x for d/dx, and describe the shape by

k(x) = (x wₓ)ₓ = a²∇²w/4.

Since dA = πa² dx,

U = (8πD/a²) ∫ k² dx + πpa² ∫ w dx,

where integrals over x run from 0 to 1 unless marked otherwise.

Student: You now have both k and w in there, and the height of the particle has disappeared.

Lecturer: Integrate by parts. At x = 1 both w and wₓ vanish. At x = 0 both x wₓ and x wₓ ln x vanish, because x wₓ = rw′/2 and the slope is bounded. Hence

∫ k dx = 0,
∫ k ln x dx = −∫ wₓ dx = h,
∫ xk dx = −∫ x wₓ dx = ∫ w dx.

Define the length H = pa⁴/(64D), which at this stage is an abbreviation and has no relation to h. The energy becomes

U = (8πD/a²) [∫ k² dx + 8H ∫ xk dx],   (6)

to be minimised under the first two of those three relations.

Student: And varying it will hand you the plate equation again.

Lecturer: We need no variation, because we can complete a square. Introduce

g = 1 + ln x, f = x − 1/2 − g/4.

The elementary integrals are ∫ g dx = 0, ∫ g² dx = 1, ∫ (x − 1/2)g dx = 1/4 and ∫ (x − 1/2)² dx = 1/12. It follows that 1, g and f are mutually orthogonal on this interval and that ∫ f² dx = 1/12 − 1/16 = 1/48.

The two constraints say that k has no component along 1 and has the component h along g. So k = hg + q, where q is any function orthogonal to both. Then ∫ k² dx = h² + ∫ q² dx and ∫ xk dx = h/4 + ∫ fq dx. The bracket in (6) is

h² + 2hH − H²/3 + ∫ (q + 4Hf)² dx.

It is least for q = −4Hf, which is orthogonal to 1 and g as required. The best shape for the trial radius a therefore has

k = (h + H)(1 + ln x) + 2H(1 − 2x),
w = (h + H)(1 − x + x ln x) − H(1 − x)²,   (7)

where the second line comes from integrating the first twice. Its energy is

U(a) = (8πD/a²)(h² + 2hH − H²/3).

Using dH/da = 4H/a,

dU/da = −(16πD/a³)(h − H)².   (8)

Student: That vanishes at H = h, which is your radius. But it is a double root. The energy falls on both sides of it, so you have found a point of inflection and no minimum.

Lecturer: Now restore the condition w ≥ 0. Near the edge, (7) begins as w = (h − H)(1 − x)²/2 plus higher powers of 1 − x. For H > h the trial shape passes through the chuck, so those lower energies cannot be reached. At H = h it is

w = h(1 − x² + 2x ln x),   (9)

whose derivative 2h(1 − x + ln x) is negative for x < 1, so that it stays above the chuck. The energy falls as the gap widens until the chuck stops it, at H = h. That is a = (64Dh/p)^(1/4).

The energy there is U = 64πDh²/(3a²) = πpa²h/3. Since a² grows as h^(1/2), U grows as h^(3/2). Raising the particle by dh takes the work F dh, so

F = dU/dh = 3U/(2h) = πpa²/2.

Student: You excluded the wider members of one family. Some other wide shape might stay above the chuck and still have less energy. It might even touch down and lift off again in a ring.

Lecturer: Test them all. Keep a at the value just found, and extend (9) by zero for x > 1. Write any admissible competitor as w + v, lying flat far enough out. It rests on the same particle, so v(0) = 0. It stays above the chuck, so v ≥ 0 for x ≥ 1.

For (9) we have k = h(4 − 4x + 2 ln x), so k(1) = 0 and x kₓ = h(2 − 4x). Two integrations by parts give

∫ k (x vₓ)ₓ dx = 2h v(1) − 4h ∫ v dx.

The bending energy contains twice this as its cross term. The pressure term adds 8h times the integral of v over the whole plate, in the same units of 8πD/a². The parts from inside the disc cancel, and the change of energy is

ΔU = (8πD/a²) [∫₀^∞ ((x vₓ)ₓ)² dx + 4h v(1) + 8h ∫₁^∞ v dx].

None of the three terms is negative. The first vanishes just when x vₓ is constant, and that constant is zero at the centre, so v = 0. Thus (9) is the unique minimum among axisymmetric shapes. With x = r²/a² it is the same function as (4).

Student: Then tell me what each route assumes, apart from the model they share.

Lecturer: The force route assumes local equilibrium, a lifted region that is a single disc, and a bending moment that is continuous at its edge. It checks afterwards that the gap is positive and that the chuck pushes. It yields the distribution of the contact forces, but it makes no comparison with other shapes.

The energy route assumes that the plate takes the state of least potential energy, that the pressure does not change with the gap, so that its potential is p ∫ w dA, and that making or breaking contact costs no surface energy. It does not assume the moment condition: k(1) = 0 is one of its results. The last comparison also proves the single disc, within axial symmetry.

Student: So "no couple at the edge" and "no surface energy" are the same premise?

Lecturer: Equation (8) connects them. Suppose that separating the surfaces costs an energy γ per unit area. Add γπa² to U(a) and set the derivative to zero, which gives (h − H)² = γa⁴/(8D). The curvature at the edge is ∇²w = 4(h − H)/a², so D(∇²w)²/2 = γ there. The edge moment vanishes when γ does, and not otherwise.

Student: Now the mask. Take a particle of height 1 μm under glass 6.35 mm thick, at 15 kPa. That is a slab. Why should I call it a thin plate?

Lecturer: We can check. For a model glass I assume E = 70 GPa and ν = 0.2, with the particle at the centre of a plate of assumed half-width 75 mm. The numbers that follow belong to this model. The stiffness is D = 1560 N·m, and (5) gives

a = 50.8 mm, F = 60.7 N.

The lifted disc fits inside the plate, and a/t = 7.99.

Kirchhoff's theory leaves out stretching of the mid-plane, transverse shear, and deformation through the thickness. Take stretching first. The largest magnitude of the slope (3) is s = 1.84 h/a = 3.62 × 10⁻⁵. If points of the mid-plane move vertically, the radial strain is at most s²/2 and the hoop strain is zero. The stretching energy is then at most

[Et/(2(1 − ν²))] (s²/2)² πa²,

and letting the points relax radially cannot raise it. This bound is 2.0 × 10⁻⁸ times the energy πpa²h/3, so stretching is negligible.

Student: Shear won't be that small.

Lecturer: It isn't. By (1) and (2), the shear force per unit length is Q = p(a² − 2r²)/(4r). In a plate that can shear, it adds a slope −Q/(κGt), where G = E/[2(1 + ν)] is the shear modulus and I assume a shear factor κ = 5/6. Evaluate this with the thin-plate forces, from r = t out to the edge. The additional drop in height is

Δ = [p/(4κGt)] [a² ln(a/t) − a² + t²].

With h = pa⁴/(64D) and D/(Gt) = t²/[6(1 − ν)], this becomes

Δ/h = [8/(3κ(1 − ν))] (t/a)² [ln(a/t) − 1 + t²/a²].

For our mask it is 6.9 %. The total shear drop from r = t to the edge is less than a tenth of the bending drop that (4) gives over the same range.

Student: And the uniform pressure? An electrostatic force weakens when you open a gap.

Lecturer: Model the chuck as an electrode under a dielectric of thickness d and relative permittivity ε, facing a conducting back surface of the mask at a voltage V. Treat each patch as a parallel-plate capacitor. The field in the gap is V/(w + d/ε), and the pressure is proportional to its square. Relative to its value in contact, the pressure is (1 + εw/d)^(−2). Uniform pressure is therefore the premise εh ≪ d. With assumed values d = 100 μm and ε = 5, the pressure is lower by 9.3 % at the centre, and by less everywhere else in the gap.

Student: You began the shear integral at r = t, and its logarithm diverges at the centre. That is where you put 60.7 N on a speck of dust.

Lecturer: That is the third omission, deformation through the thickness. Give the particle a flat top of assumed radius b = 0.5 μm. Since b ≪ t, treat the glass near it as an elastic half-space. Boussinesq's result for a rigid, frictionless, flat circular punch gives the indentation

δ = F(1 − ν²)/(2Eb).

With our force, δ = 830 μm, which is hundreds of times the height of the particle. The mean contact stress F/(πb²) would be 1100 times Young's modulus. These values contradict the premises of small strain and of a mid-plane lifted by the full height of the particle. The indentation comes down to h when the contact radius reaches F(1 − ν²)/(2Eh) = 0.42 mm, and it takes a still wider contact to make it small against h.

Student: So the plate passes the test and the point contact fails it.

Lecturer: The plate passes for a full lift of 1 μm, but a particle this narrow cannot produce that lift. In (5), h is the lift of the mid-plane, and equating it to the height of the particle requires δ ≪ h as well as a rigid particle and chuck. A particle that sinks in or flattens leaves a smaller lift. Since a grows as h^(1/4) and F as h^(1/2), the values 50.8 mm and 60.7 N are the thin-plate results for a full lift of 1 μm, and within that model they are upper bounds for a particle of that height.